# IP-EOM-CCSD from contractions and from a decoupled continuum orbital: verification in Python

```python
# Result under test: the IP-EOM-CCSD eigenproblem in the 1h + 2h1p space,
#   w r_i    = -F_mi r_m + F_me r_im^e - 1/2 W_mnie r_mn^e
#   w r_ij^a = -W_maij r_m + F_ae r_ij^e + 1/2 W_mnij r_mn^a
#              + P(ij)[W_maej r_im^e - F_mi r_mj^a] + y_e t_ij^ae,
#   y_e = 1/2 v_mnef r_mn^f,
# and its identity with the EOM-EE-CCSD block in which one electron sits in
# an added, decoupled spin-orbital x (the block is shifted by the energy of x).
# Symbols: i,j,m,n occupied, a,b,e,f virtual spin-orbitals; F, W: elements of
# Hbar = exp(-T) H exp(T); t: CCSD amplitudes; v: T1-dressed antisymmetrized
# integrals; w: ionization energy. Spin-orbital 2p+s has spatial part p, spin s.
import math
from itertools import combinations
import numpy as np
import scipy.linalg as sla
import scipy.sparse as sps
from scipy.constants import physical_constants
from pyscf import gto, scf, cc, ao2mo
from pyscf.cc import eom_rccsd

EV = physical_constants['Hartree energy in eV'][0]
operations = [0]


def contract(labels, left, right):
    """Pairwise contraction that also counts the multiplications it needs."""
    sizes = {}
    for names, array in zip(labels.split('->')[0].split(','), (left, right)):
        sizes.update(zip(names, array.shape))
    operations[0] += math.prod(sizes.values())
    return np.einsum(labels, left, right, optimize=True)


def solve_ground_state(atom, basis):
    """RHF and CCSD; integrals and amplitudes returned in spin-orbitals."""
    mol = gto.M(atom=atom, basis=basis, verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-12
    mf.kernel()
    solver = cc.RCCSD(mf)
    solver.conv_tol, solver.conv_tol_normt, solver.max_cycle = 1e-10, 1e-8, 200
    solver.kernel()
    assert mf.converged and solver.converged
    C = mf.mo_coeff
    nmo = C.shape[1]
    h_space = C.T @ mf.get_hcore() @ C
    eri = ao2mo.restore(1, ao2mo.kernel(mol, C), nmo)
    p = np.arange(2 * nmo)
    same = (p[:, None] % 2) == (p[None, :] % 2)
    h = h_space[np.ix_(p // 2, p // 2)] * same
    g = eri[np.ix_(p // 2, p // 2, p // 2, p // 2)]
    g = g * same[:, :, None, None] * same[None, None, :, :]
    g = g.transpose(0, 2, 1, 3)
    v = g - g.transpose(0, 1, 3, 2)
    o = np.arange(2 * solver.t1.shape[0])
    u = np.arange(2 * solver.t1.shape[1])
    same_ov = (o[:, None] % 2) == (u[None, :] % 2)
    t1 = solver.t1[np.ix_(o // 2, u // 2)] * same_ov
    direct = solver.t2[np.ix_(o // 2, o // 2, u // 2, u // 2)]
    direct = direct * same_ov[:, None, :, None] * same_ov[None, :, None, :]
    t2 = direct - direct.transpose(0, 1, 3, 2)
    return mol, mf, solver, h, v, t1, t2


def dress_with_singles(h, v, t1):
    """Fock matrix and integrals of exp(-T1) H exp(T1)."""
    nocc = t1.shape[0]
    X, Y = np.eye(len(h)), np.eye(len(h))
    X[nocc:, :nocc] = -t1.T
    Y[nocc:, :nocc] = t1.T
    w = np.einsum('pi,ijkl->pjkl', X, v, optimize=True)
    w = np.einsum('qj,pjkl->pqkl', X, w, optimize=True)
    w = np.einsum('pqkl,kr->pqrl', w, Y, optimize=True)
    w = np.einsum('pqrl,ls->pqrs', w, Y, optimize=True)
    f = X @ h @ Y + np.einsum('pkqk->pq', w[:, :nocc, :, :nocc])
    return f, w


def effective_elements(f, v, t2):
    """Elements of Hbar, keyed by the type (o or v) of each index."""
    O, V = slice(0, t2.shape[0]), slice(t2.shape[0], None)
    g = v[O, O, V, V]
    cross = contract('mnie,jnbe->mbij', v[O, O, O, V], t2)
    return {
        'oo': f[O, O] + 0.5 * contract('mnef,inef->mi', g, t2),
        'vv': f[V, V] - 0.5 * contract('mnef,mnaf->ae', g, t2),
        'ov': f[O, V],
        'oooo': v[O, O, O, O] + 0.5 * contract('mnef,ijef->mnij', g, t2),
        'ooov': v[O, O, O, V],
        'ovvo': v[O, V, V, O] + contract('mnef,jnbf->mbej', g, t2),
        'ovoo': (v[O, V, O, O] - contract('me,ijbe->mbij', f[O, V], t2)
                 + 0.5 * contract('mbef,ijef->mbij', v[O, V, V, V], t2)
                 + cross - cross.transpose(0, 1, 3, 2)),
        'oovv': g, 't2': t2}


def ip_product(bar, r1, r2):
    """Action of the IP matrix on a stack (index z) of trial vectors."""
    s1 = (-contract('mi,zm->zi', bar['oo'], r1)
          + contract('me,zime->zi', bar['ov'], r2)
          - 0.5 * contract('mnie,zmne->zi', bar['ooov'], r2))
    s2 = (contract('ae,zije->zija', bar['vv'], r2)
          - contract('maij,zm->zija', bar['ovoo'], r1)
          + 0.5 * contract('mnij,zmna->zija', bar['oooo'], r2))
    y = 0.5 * contract('mnef,zmnf->ze', bar['oovv'], r2)
    s2 = s2 + contract('ze,ijae->zija', y, bar['t2'])
    part = (contract('maej,zime->zija', bar['ovvo'], r2)
            - contract('mi,zmja->zija', bar['oo'], r2))
    return s1, s2 + part - part.transpose(0, 2, 1, 3)


def ip_matrix(bar, alpha_only=False):
    """IP matrix on unit vectors; optionally only removal of an alpha electron."""
    nocc, nvir = bar['ov'].shape
    holes = [i for i in range(nocc) if not alpha_only or i % 2 == 0]
    triples = [(i, j, a) for i, j in combinations(range(nocc), 2)
               for a in range(nvir)
               if not alpha_only or i % 2 + j % 2 - a % 2 == 0]
    size = len(holes) + len(triples)
    r1 = np.zeros((size, nocc))
    r2 = np.zeros((size, nocc, nocc, nvir))
    for k, i in enumerate(holes):
        r1[k, i] = 1.0
    for k, (i, j, a) in enumerate(triples, start=len(holes)):
        r2[k, i, j, a], r2[k, j, i, a] = 1.0, -1.0
    s1, s2 = ip_product(bar, r1, r2)
    I, J, A = np.array(triples).T
    return np.hstack([s1[:, holes], s2[:, I, J, A]]).T, r1, r2


# ---- H4 without symmetry: Hbar from its definition in Fock space ----
h4_atoms = 'H 0 0 0; H 0 0.10 0.80; H 1.40 0.20 0.10; H 1.30 0.75 0.80'
mol, mf, solver, h, v, t1, t2 = solve_ground_state(h4_atoms, 'sto-3g')
nocc, nso = t1.shape[0], len(h)
x = nso
modes = nso + 1
lower = sps.csr_matrix([[0.0, 1.0], [0.0, 0.0]])
parity = sps.csr_matrix([[1.0, 0.0], [0.0, -1.0]])
ann = []
for p in range(modes):
    op = sps.identity(1, format='csr')
    for q in range(modes):
        factor = parity if q < p else lower if q == p else sps.identity(2)
        op = sps.kron(op, factor, format='csr')
    ann.append(op)
cre = [op.T.tocsr() for op in ann]
dim = 2 ** modes
H = sps.csr_matrix((dim, dim))
for p in range(nso):
    for q in range(nso):
        H = H + h[p, q] * (cre[p] @ ann[q])
pairs = list(combinations(range(nso), 2))
pair_ann = {(r, s): ann[s] @ ann[r] for r, s in pairs}
for p, q in pairs:
    inner = sps.csr_matrix((dim, dim))
    for r, s in pairs:
        if v[p, q, r, s] != 0.0:
            inner = inner + v[p, q, r, s] * pair_ann[r, s]
    H = H + cre[p] @ cre[q] @ inner
energy_x = 0.3
n_x = cre[x] @ ann[x]
H = (H + energy_x * n_x).toarray()
T = sps.csr_matrix((dim, dim))
for i in range(nocc):
    for a in range(nso - nocc):
        T = T + t1[i, a] * (cre[nocc + a] @ ann[i])
for i, j in combinations(range(nocc), 2):
    for a, b in combinations(range(nso - nocc), 2):
        T = T + t2[i, j, a, b] * (cre[nocc + a] @ cre[nocc + b] @ ann[j] @ ann[i])
T = T.toarray()
# T raises at most nocc electrons, so the exponential series ends.
exp_plus = sum(np.linalg.matrix_power(T, k) / math.factorial(k)
               for k in range(nocc + 1))
exp_minus = sum(np.linalg.matrix_power(-T, k) / math.factorial(k)
                for k in range(nocc + 1))
Hbar = exp_minus @ H @ exp_plus

ref = np.zeros(dim)
ref[0] = 1.0
for i in range(nocc):
    ref = cre[i] @ ref
E_ref = ref @ Hbar @ ref
assert abs(E_ref + mol.energy_nuc() - solver.e_tot) < 1e-8

virtuals = list(range(nocc, nso))
ip_states = [ann[i] @ ref for i in range(nocc)]
ip_states += [cre[a] @ (ann[j] @ (ann[i] @ ref))
              for i, j in combinations(range(nocc), 2) for a in virtuals]
B_ip = np.array(ip_states).T
ip_defined = B_ip.T @ Hbar @ B_ip - E_ref * np.eye(B_ip.shape[1])
f_d, v_d = dress_with_singles(h, v, t1)
ip_formula = ip_matrix(effective_elements(f_d, v_d, t2))[0]
error_ip = np.abs(ip_defined - ip_formula).max()
assert error_ip < 1e-6

# ---- EE matrix of the enlarged orbital set ----
enlarged = [x] + virtuals
ee_states = [cre[a] @ (ann[i] @ ref) for a in enlarged for i in range(nocc)]
ee_states += [cre[a] @ (cre[b] @ (ann[j] @ (ann[i] @ ref)))
              for i, j in combinations(range(nocc), 2)
              for a, b in combinations(enlarged, 2)]
B_ee = np.array(ee_states).T
residual = np.abs(B_ee.T @ Hbar @ ref).max()
assert residual < 1e-6
ee_full = B_ee.T @ Hbar @ B_ee - E_ref * np.eye(B_ee.shape[1])
with_x = np.array([s @ (n_x @ s) > 0.5 for s in ee_states])
cross_block = max(np.abs(ee_full[np.ix_(with_x, ~with_x)]).max(),
                  np.abs(ee_full[np.ix_(~with_x, with_x)]).max())
assert cross_block < 1e-10
x_block = ee_full[np.ix_(with_x, with_x)]
error_x = np.abs(x_block - ip_formula - energy_x * np.eye(len(x_block))).max()
assert error_x < 1e-6
ip_h4 = np.linalg.eigvals(ip_formula).real.min()
ee_h4 = np.linalg.eigvals(x_block).real.min()

# An electron in x that repels the highest occupied pair spoils the identity.
repulsion = 0.1
n_pair = cre[nocc - 1] @ ann[nocc - 1] + cre[nocc - 2] @ ann[nocc - 2]
H_rep = H + repulsion * (n_x @ n_pair).toarray()
Hbar_rep = exp_minus @ H_rep @ exp_plus
assert np.abs(B_ee.T @ Hbar_rep @ ref).max() < 1e-6
B_x = B_ee[:, with_x]
rep_block = B_x.T @ Hbar_rep @ B_x - E_ref * np.eye(B_x.shape[1])
shift_rep = np.linalg.eigvals(rep_block).real.min() - ee_h4
assert abs(shift_rep) > 0.02

# Full configuration interaction in the same orbitals, x empty.
number = sum((cre[p] @ ann[p]).diagonal() for p in range(modes))
x_empty = n_x.diagonal() < 0.5
lowest = {}
for electrons in (nocc, nocc - 1):
    keep = np.where((np.abs(number - electrons) < 0.5) & x_empty)[0]
    lowest[electrons] = np.linalg.eigvalsh(H[np.ix_(keep, keep)])[0]
ip_fci = lowest[nocc - 1] - lowest[nocc]
assert abs(ip_fci - ip_h4) > 1e-6

# Integrals with four virtual indices do not enter at fixed amplitudes.
v_cut = v.copy()
v_cut[nocc:, nocc:, nocc:, nocc:] = 0.0
f_c, v_c = dress_with_singles(h, v_cut, t1)
change_vvvv = np.abs(ip_matrix(effective_elements(f_c, v_c, t2))[0]
                     - ip_formula).max()
assert change_vvvv < 1e-11

print('H4 atoms (angstrom):', h4_atoms)
print(f'H4/STO-3G CCSD total energy: {solver.e_tot:.6f} hartree')
print(f'H4 size of 1h+2h1p space: {len(ip_formula)}')
print(f'H4 size of enlarged EE space: {len(ee_full)}')
print(f'H4 largest IP matrix error, formula vs definition: {error_ip:.1e} hartree')
print(f'H4 largest CCSD residual, x included: {residual:.1e} hartree')
print(f'H4 largest EE element between n_x=0 and n_x=1: {cross_block:.1e} hartree')
print(f'H4 largest error of EE x-block = IP + e_x: {error_x:.1e} hartree')
print(f'Energy e_x of orbital x: {energy_x:.3f} hartree')
print(f'H4 lowest IP root: {ip_h4:.6f} hartree')
print(f'H4 lowest EE root with x filled: {ee_h4:.6f} hartree')
print(f'H4 full-CI lowest ionization energy: {ip_fci:.6f} hartree')
print(f'H4 IP-EOM-CCSD minus full CI: {ip_h4 - ip_fci:.6f} hartree')
print(f'Test repulsion between x and top occupied pair: {repulsion:.3f} hartree')
print(f'Shift of lowest x-root by that repulsion: {shift_rep:.6f} hartree')
print(f'H4 IP matrix change without vvvv integrals: {change_vvvv:.1e} hartree')

# ---- H2: two electrons, where the method must be exact in the basis ----
mol, mf, solver, h, v, t1, t2 = solve_ground_state('H 0 0 0; H 0 0 0.74', '6-31g')
f_d, v_d = dress_with_singles(h, v, t1)
roots = np.sort(np.linalg.eigvals(
    ip_matrix(effective_elements(f_d, v_d, t2))[0]).real)
one_electron = np.linalg.eigvalsh(h) - (solver.e_tot - mol.energy_nuc())
error_h2 = np.abs(roots - one_electron).max()
assert error_h2 < 1e-6
print(f'H2/6-31G (0.74 angstrom) lowest IP root: {roots[0]:.6f} hartree')
print(f'H2 exact in basis: {one_electron[0]:.6f} hartree')
print(f'H2 largest error over all {len(roots)} roots: {error_h2:.1e} hartree')


# ---- Multiplications really executed, as the system is doubled ----
def product_count(o, u):
    length = {'o': o, 'v': u}
    bar = {key: np.zeros([length[c] for c in key]) for key in
           ('oo', 'ov', 'vv', 'oooo', 'ooov', 'ovoo', 'ovvo', 'oovv')}
    bar['t2'] = np.zeros((o, o, u, u))
    operations[0] = 0
    ip_product(bar, np.zeros((1, o)), np.zeros((1, o, o, u)))
    return operations[0]


def setup_count(o, u):
    n = o + u
    operations[0] = 0
    effective_elements(np.zeros((n, n)), np.zeros((n, n, n, n)),
                       np.zeros((o, o, u, u)))
    return operations[0]


counts = [product_count(o, 4 * o) for o in (4, 8, 16)]
ratios = [counts[1] / counts[0], counts[2] / counts[1]]
setup_ratio = setup_count(8, 32) / setup_count(4, 16)
assert 16 < ratios[0] < ratios[1] < 32
assert 32 < setup_ratio < 64
for o, count in zip((4, 8, 16), counts):
    print(f'Multiplications per IP product, o={o}, v={4 * o}: {count}')
print(f'Growth on doubling o and v: {ratios[0]:.2f}, then {ratios[1]:.2f} (N^5: 32)')
print(f'Growth of one-time intermediates, o=4 to 8: {setup_ratio:.2f} (N^6: 64)')

# ---- Worked example: water ----
water = 'O; H 1 0.96; H 1 0.96 2 104.5'
mol, mf, solver, h, v, t1, t2 = solve_ground_state(water, 'cc-pvdz')
f_d, v_d = dress_with_singles(h, v, t1)
bar = effective_elements(f_d, v_d, t2)
matrix, basis1, basis2 = ip_matrix(bar, alpha_only=True)
values, vectors = sla.eig(matrix)
order = np.argsort(values.real)
assert np.abs(values[order[:3]].imag).max() < 1e-8
water_ip = values[order[:3]].real
reference, _ = eom_rccsd.EOMIP(solver).kernel(nroots=3, koopmans=True)
error_water = np.abs(np.sort(np.real(reference)) - water_ip).max()
assert error_water < 1e-5

print('Water: O-H 0.96 angstrom, H-O-H 104.5 degrees, cc-pVDZ, all electrons')
print(f'Water occupied, virtual spin-orbitals: {t1.shape[0]}, {t1.shape[1]}')
print(f'Water RHF total energy: {mf.e_tot:.6f} hartree')
print(f'Water CCSD total energy: {solver.e_tot:.6f} hartree')
print(f'Water IP matrix size, alpha removal: {len(matrix)}')
for k in range(3):
    vec = vectors[:, order[k]].real
    vec = vec / np.linalg.norm(vec)
    r1 = vec @ basis1
    top = int(np.argmax(np.abs(r1)))
    koopmans = -mf.mo_energy[top // 2]
    print(f'Water root {k + 1}: orbital {top // 2 + 1}, Koopmans '
          f'{koopmans * EV:.3f} eV, IP-EOM-CCSD {water_ip[k] * EV:.3f} eV, '
          f'1h weight {r1 @ r1:.4f}')
    if k == 0:
        r2 = np.tensordot(vec, basis2, axes=1)
        diagonal = -bar['oo'][top, top]
        other = -(bar['oo'][:, top] @ r1) / r1[top] - diagonal
        fock = np.sum(bar['ov'] * r2[top]) / r1[top]
        pair = -0.5 * np.sum(bar['ooov'][:, :, top, :] * r2) / r1[top]
        assert abs(diagonal + other + fock + pair - water_ip[0]) < 1e-8
        split = (diagonal, other, fock, pair)
names = ('-F_hh', 'other 1h terms', 'F_me terms', 'W_mnhe terms')
for name, value in zip(names, split):
    print(f'Water root 1, contribution of {name}: {value * EV:.3f} eV')
print(f'Water lowest ionization energy: {water_ip[0]:.6f} hartree')
print(f'Water largest difference from spin-adapted solver: {error_water:.1e} hartree')
print('all good')
```

It prints:

```
H4 atoms (angstrom): H 0 0 0; H 0 0.10 0.80; H 1.40 0.20 0.10; H 1.30 0.75 0.80
H4/STO-3G CCSD total energy: -2.162455 hartree
H4 size of 1h+2h1p space: 28
H4 size of enlarged EE space: 80
H4 largest IP matrix error, formula vs definition: 3.0e-10 hartree
H4 largest CCSD residual, x included: 2.8e-09 hartree
H4 largest EE element between n_x=0 and n_x=1: 0.0e+00 hartree
H4 largest error of EE x-block = IP + e_x: 3.0e-10 hartree
Energy e_x of orbital x: 0.300 hartree
H4 lowest IP root: 0.424002 hartree
H4 lowest EE root with x filled: 0.724002 hartree
H4 full-CI lowest ionization energy: 0.424243 hartree
H4 IP-EOM-CCSD minus full CI: -0.000241 hartree
Test repulsion between x and top occupied pair: 0.100 hartree
Shift of lowest x-root by that repulsion: 0.099999 hartree
H4 IP matrix change without vvvv integrals: 0.0e+00 hartree
H2/6-31G (0.74 angstrom) lowest IP root: 0.595112 hartree
H2 exact in basis: 0.595112 hartree
H2 largest error over all 8 roots: 2.1e-11 hartree
Multiplications per IP product, o=4, v=16: 36112
Multiplications per IP product, o=8, v=32: 903232
Multiplications per IP product, o=16, v=64: 24920320
Growth on doubling o and v: 25.01, then 27.59 (N^5: 32)
Growth of one-time intermediates, o=4 to 8: 59.83 (N^6: 64)
Water: O-H 0.96 angstrom, H-O-H 104.5 degrees, cc-pVDZ, all electrons
Water occupied, virtual spin-orbitals: 10, 38
Water RHF total energy: -76.026654 hartree
Water CCSD total energy: -76.240134 hartree
Water IP matrix size, alpha removal: 670
Water root 1: orbital 5, Koopmans 13.414 eV, IP-EOM-CCSD 11.788 eV, 1h weight 0.9479
Water root 2: orbital 4, Koopmans 15.404 eV, IP-EOM-CCSD 14.103 eV, 1h weight 0.9511
Water root 3: orbital 3, Koopmans 18.988 eV, IP-EOM-CCSD 18.435 eV, 1h weight 0.9618
Water root 1, contribution of -F_hh: 14.973 eV
Water root 1, contribution of other 1h terms: 0.000 eV
Water root 1, contribution of F_me terms: -0.014 eV
Water root 1, contribution of W_mnhe terms: -3.170 eV
Water lowest ionization energy: 0.433206 hartree
Water largest difference from spin-adapted solver: 2.0e-09 hartree
all good
```
